\section*{Why a high-work-function gate suppresses electron back-injection during erase}

\section{The decision: which field goes with the new barrier}

When an erase calculation for a charge-trap cell is repeated with a different gate metal, one must decide whether to change only the gate barrier in the tunnelling current or to recompute the field in the blocking oxide as well. For the cell treated below, replacing n$^+$ polysilicon by platinum at a fixed gate voltage of $-13$~V multiplies the back-injected current by $1.3\times10^{-8}$. If the barrier is changed and the old field is kept, the factor comes out as $2.3\times10^{-11}$, about 580 times too small. The field must therefore be recomputed. The sign of the effect is nevertheless safe: the higher barrier wins, for a reason that can be read from the band diagram.

During erase the gate is negative with respect to the channel. Holes from the channel, or the escape of trapped electrons towards it, remove the stored negative charge. Electrons that tunnel from the gate through the blocking oxide can be captured in the nitride and undo this work. A larger gate work function raises the barrier these electrons meet, but it also shifts the flat-band voltage so that more voltage falls across the dielectrics.

\section{How the work function sets the field}

Consider a planar stack with depth $x$ measured from the gate towards a p-type channel. Let $e>0$ be the elementary charge, $W$ the gate work function, $W_s$ that of the silicon, and $\psi>0$ the upward band bending, as an energy, of the accumulated channel surface. Work functions are effective values: an interface dipole at the gate is included in $W$, and so shifts barrier and flat band together.

Take the channel Fermi level as zero of electron energy. The gate Fermi level lies at $e|V_G|$, so the vacuum level lies at $e|V_G|+W$ on the gate side of the dielectrics and at $W_s+\psi$ on the channel side. The difference is the drop across the stack,
\begin{equation}
eV_d=e|V_G|+W-W_s-\psi .
\label{eq:drop}
\end{equation}
At fixed $V_G$ and $\psi$, a larger $W$ gives a larger drop.

Let $F_i$ be the field magnitude in layer $i$, of thickness $t_i$ and relative permittivity $\epsilon_i$, counted positive when it drives electrons towards the channel. Let a sheet of $n$ trapped electrons per area lie in the nitride. Gauss's law makes $\epsilon F$ constant between charges and raises it by $en/\epsilon_0$ across the sheet. With $F$ and $\epsilon_b$ for the blocking oxide, summing field times thickness gives
\begin{equation}
V_d=\epsilon_bF\sum_i\frac{t_i}{\epsilon_i}+\frac{en}{\epsilon_0}\,s_{\rm ch},
\end{equation}
where $s_{\rm ch}$ is the sum of thickness over permittivity from the sheet to the channel. Define the equivalent thickness $t_{\rm eq}=\epsilon_b\sum_i t_i/\epsilon_i$. Then
\begin{equation}
F=\frac{V_d-en\,s_{\rm ch}/\epsilon_0}{t_{\rm eq}},\qquad
\frac{dF}{dW}=\frac{1}{e\,t_{\rm eq}} .
\label{eq:field}
\end{equation}
Stored electrons lower the blocking field, but as long as their number is held fixed they do not alter its response to $W$.

\section{Barrier term against field term}

The barrier at the gate is $\Phi=W-\chi$, with $\chi$ the electron affinity of the blocking oxide, so $d\Phi/dW=1$. At depth $x$ the barrier seen from the gate Fermi level is $\Phi-eFx$. It vanishes at $x_t=\Phi/(eF)$. If $x_t$ lies inside the blocking oxide, of thickness $t_b$, the barrier is triangular and tunnelling is of Fowler--Nordheim type. In the WKB approximation, with one parabolic tunnelling mass $m$, the transmission is $e^{-S}$ with
\begin{align}
S&=\frac{2\sqrt{2m}}{\hbar}\int_0^{x_t}\sqrt{\Phi-eFx}\,dx
 =\frac{2\sqrt{2m}}{\hbar}\,\frac{1}{eF}\int_0^{\Phi}\sqrt{y}\,dy\notag\\
 &=\frac{4\sqrt{2m}}{3\hbar e}\,\frac{\Phi^{3/2}}{F},
\label{eq:S}
\end{align}
where $y=\Phi-eFx$. Taking the logarithm, differentiating, and using (\ref{eq:field}),
\begin{equation}
\frac{d\ln S}{dW}=\frac{3}{2\Phi}-\frac1F\frac{dF}{dW}
=\underbrace{\frac{3}{2\Phi}}_{\text{barrier}}
-\underbrace{\frac{1}{eFt_{\rm eq}}}_{\text{field}} .
\label{eq:compete}
\end{equation}
The exponent grows if $eFt_{\rm eq}>2\Phi/3$. A triangular barrier requires $eFt_b>\Phi$, and $t_{\rm eq}\ge t_b$ because the blocking oxide is part of the stack. The condition is therefore met throughout the Fowler--Nordheim regime of this model.

Two limits show the range. With $u=eFt_{\rm eq}/\Phi$, the field term is a fraction $2/(3u)$ of the barrier term. If the rest of the stack is electrically thick, $u$ is large and the field hardly responds. If the blocking oxide makes up nearly the whole stack and the barrier is only just triangular, $u\to1$ and the field cancels two thirds of the barrier's effect. One third survives.

\subsection{The prefactor does not reverse the result}

The field also enters the prefactor. Take a free-electron gate at zero temperature, and let $\varepsilon$ be the depth below the Fermi level of the energy of motion normal to the interface. The occupied transverse states number $m_0\varepsilon/(\pi\hbar^2)$ per area, spin included, and each carries a current $e\,d\varepsilon/(2\pi\hbar)$ times the transmission. For small $\varepsilon$ the exponent is $S+c\,\varepsilon$, with $c=\partial S/\partial\Phi=2\sqrt{2m\Phi}/(\hbar eF)$ at fixed $F$. Since $\int_0^\infty\varepsilon e^{-c\varepsilon}d\varepsilon=1/c^2$,
\begin{equation}
J=\frac{em_0}{2\pi^2\hbar^3}\,\frac{e^{-S}}{c^2}
=\frac{em_0}{2\pi^2\hbar^3}\,\frac{\hbar^2e^2F^2}{8m\Phi}\,e^{-S}
=\frac{e^3m_0F^2}{8\pi h\,m\,\Phi}\,e^{-S}.
\label{eq:J}
\end{equation}
Here the transmission is taken to depend on the normal energy alone. If transverse momentum is conserved between the gate mass $m_0$ and an isotropic oxide mass $m$, both currents are multiplied by $m/m_0$ to leading order; their ratio and the trend with $W$ are unchanged.

Now $\ln J$ contains $2\ln F-\ln\Phi-S$, and $d\ln F/dW=1/(u\Phi)$. Hence
\begin{equation}
\Phi\frac{d\ln J}{dW}=-1+\frac2u-S\left(\frac32-\frac1u\right).
\end{equation}
The right side increases with $1/u$, which is below 1, so it is smaller than its value at $u=1$, namely $1-S/2$. For $S>2$ the current falls as $W$ rises. Exponents during erase are far larger than 2.

\section{Why the barrier wins: one end is pinned}

Treating barrier and field as opponents hides their common origin. Measure the vacuum level $U(x)$ from the gate Fermi level. At the gate it equals $W$. At the channel it equals $W_s+\psi-e|V_G|$, which does not contain $W$. Raising $W$ lifts one end of the profile and leaves the other in place.

Let $\delta U$ be the change caused by $\delta W$. The trapped charge is unchanged, so Gauss's law requires $\epsilon\,d\delta U/dx$ to be constant. With $\delta U=\delta W$ at the gate and $\delta U=0$ at the channel,
\begin{equation}
\delta U(x)=\delta W\left[1-\frac{s(x)}{s_{\rm tot}}\right]\ge0,\qquad
s(x)=\int_0^x\frac{dx'}{\epsilon(x')},
\label{eq:lift}
\end{equation}
where $s_{\rm tot}$ is the value of $s$ at the channel. The barrier rises at every depth short of the channel. The profile is steeper because its gate end has been lifted, and this steepening nowhere brings the barrier below its old height. The WKB integral therefore grows for any barrier shape, triangular or not, provided the decay constant rises with barrier height, as it does for a parabolic mass. In a two-band dispersion the decay constant falls again above midgap; for a barrier as high as that of Pt the trend can then vanish near zero bias, but at erase fields nearly all of the path lies below midgap and $S$ still grows.

The factor $2/3$ in the condition above now has a meaning. In the blocking oxide the lift is $\delta W(1-x/t_{\rm eq})$. Differentiating the square root in (\ref{eq:S}) weights each depth by $1/\sqrt{\Phi-eFx}$, so the mean depth at which the lift counts is
\begin{equation}
\bar x=\frac{\int_0^{x_t}x\,(\Phi-eFx)^{-1/2}dx}{\int_0^{x_t}(\Phi-eFx)^{-1/2}dx}
=\frac{\tfrac43\Phi^{3/2}/(eF)^2}{2\Phi^{1/2}/(eF)}=\frac23x_t .
\end{equation}
Break-even would need $t_{\rm eq}=\bar x$: the channel would have to lie closer to the gate than the tunnel exit.

Formula (\ref{eq:S}) can mislead outside its regime. At $-2$~V the polysilicon cell below has a drop of $2+4.05-5.00-0.20=0.85$~V, less than the break-even value of 2.07~V, and the barrier is trapezoidal. For a work-function increase of 0.1~eV the triangular formula gives a fall of $S$ from 401 to 377. The WKB integral over the actual barrier in the blocking oxide rises from 79.0 to 80.0. The wrong trend belongs to the formula.

\section{How large: polysilicon against platinum}

The stack has 7~nm of blocking SiO$_2$, 6~nm of nitride and 4~nm of tunnel SiO$_2$, with relative permittivities 3.9, 7.5 and 3.9. Rough typical values are used for the rest: $W=4.05$~eV for n$^+$ polysilicon and 5.60~eV for Pt, $W_s=5.00$~eV, $\psi=0.20$~eV, $\chi=0.95$~eV and $m=0.42\,m_0$. Gate voltage and $\psi$ are held fixed, and the nitride is first taken as neutral. Then
\begin{align}
t_{\rm eq}&=7+6\times\frac{3.9}{7.5}+4=14.12~\text{nm},\notag\\
V_d^{\rm poly}&=13+4.05-5.00-0.20=11.85~\text{V},\notag\\
V_d^{\rm Pt}&=13+5.60-5.00-0.20=13.40~\text{V}.\notag
\end{align}
Division by $t_{\rm eq}$ gives blocking fields of 8.39 and 9.49~MV/cm, a rise of 13\%. The barriers are 3.10 and 4.65~eV. The electrons leave the barrier at depths of 3.7 and 4.9~nm, inside the blocking oxide, so both barriers are triangular. The constant in (\ref{eq:S}) is 44.27~MV/cm per eV$^{3/2}$, hence
\begin{equation}
S_{\rm poly}=\frac{44.27\times3.10^{3/2}}{8.392}=28.8,\qquad
S_{\rm Pt}=\frac{44.27\times4.65^{3/2}}{9.490}=46.8 .
\end{equation}
In logarithms the barrier contributes $\tfrac32\ln(4.65/3.10)=0.608$ and the field removes $\ln(9.490/8.392)=0.123$, about a fifth as much.

The exponent itself can be split along a stated path. Raising the barrier first, at the polysilicon field, adds 24.1 to $S$; raising the field afterwards removes 6.1. With prefactors included, the current changes by $2.3\times10^{-11}$ in the first step and by 580 in the second. If the field is raised alone, at the polysilicon barrier, the current grows by a factor of 36. The field effect depends on the order because a given fractional change of $F$ acts on a larger $S$ when the barrier is higher. A field increase of 13\% thus has a large effect on the current.

The currents from (\ref{eq:J}) are $2.6\times10^{-5}$ and $3.5\times10^{-13}$~A/cm$^2$. In a 10~ms pulse at fixed field they would inject $1.6\times10^{12}$ and $2\times10^{4}$ electrons/cm$^2$. For comparison, a programmed cell may hold $5\times10^{12}$ electrons/cm$^2$. Once the nitride is close to neutral, the polysilicon gate could return a substantial part of that charge: about $1\times10^{12}$~cm$^{-2}$ if every electron is captured and the injected charge lowers the field. With the full stored charge present it injects only about $4\times10^{10}$~cm$^{-2}$ in the same time. The tunnelling current from Pt is negligible on this scale.

Stored electrons reduce back-injection at the start of erase. With $5\times10^{12}$~cm$^{-2}$ at mid-nitride the blocking fields are 7.48 and 8.58~MV/cm, and the current ratio is $3\times10^{-9}$. Back-injection therefore grows as the cell is erased and the blocking field recovers.

The extra field also helps the wanted process. In the neutral stack the tunnel-oxide field rises from 8.39 to 9.49~MV/cm, while the hole barrier at the channel, roughly 4.7~eV, stays put. With the same mass of $0.42\,m_0$, the WKB exponent for holes in the tunnel oxide falls from 45.5 to 43.5, a gain of $e^{2.02}\approx7.5$ in transmission. This omits any further barrier in the nitride. The gain is only relative. Even with the stored electrons considered above, the hole exponent with Pt is still about 41, so in this model hole tunnelling through 4~nm of oxide removes a negligible part of the stored charge in 10~ms. The stack serves to compare back-injection; a practical erase would need a faster discharge path, for example a thinner tunnel oxide.

\section{What the model leaves out}

Most corrections are small beside the eight decades of suppression. A classical image force, with the optical permittivity 2.13 of the oxide, lowers the exponents to 26.2 and 44.5, which changes the exponential suppression from 7.8 to 7.9 decades. Thermal broadening multiplies the currents by 1.26 and 1.31 at 300~K, and by 1.39 and 1.48 at 358~K, so it nearly cancels in the ratio. A tunnelling mass of $0.50\,m_0$ changes the ratio to $2.6\times10^{-9}$. An exact wave solution for a uniform field, with 5~eV of kinetic energy in both gates, gives a logarithmic transmission ratio of $-18.04$, against $-17.98$ from the WKB exponents. This energy suits a metal; electrons in polysilicon have only 0.1 to 0.2~eV, and their poorer matching to the barrier moves the logarithm to between about $-16.6$ and $-17.4$, a factor of 2 to 4 in the ratio.

The parabolic dispersion is a larger limitation. The Pt barrier of 4.65~eV reaches near the middle of the oxide gap of about 9~eV, where a two-band dispersion gives a slower decay. If its mass is chosen to keep $S_{\rm poly}=28.8$, the difference $S_{\rm Pt}-S_{\rm poly}$ falls from 18.0 to about 14.7, and the exponential part of the current ratio rises by a factor of about 27.

The polysilicon surface needs more care. Under erase bias electrons accumulate there, and the Fermi level rises an estimated 0.21~eV above the band edge. This acts as a work function lower by that amount and multiplies the polysilicon current by about 12. The finite depth of the occupied band takes back a factor of 0.81. Both numbers treat the accumulated electrons as bulk-like. Confinement at the surface raises the Fermi level further, to roughly 0.4 to 0.5~eV above the band edge at the interface for $10^{20}$ donors/cm$^3$ and a hard wall, depending on grain orientation. Read as a lower work function, this would give a current factor of order 100 or more instead of 12; the figure is crude, since confined subbands do not supply current as a free-electron gate does, but it strengthens the suppression. The accumulated holes in the channel are degenerate too. With Fermi--Dirac statistics, $10^{17}$ acceptors/cm$^3$ and no confinement, the channel bending is roughly 0.3 to 0.4~eV, depending on the valence-band density of states assumed, and differs by 20 to 30~meV between the two gates. Both the offset from the assumed 0.20~eV and this difference are small beside the stack drop: together they change $S_{\rm Pt}-S_{\rm poly}$ by only 0.2 to 0.3.

The fields are high: in the neutral stack they are 0.84 and 0.95 of a rough 10~MV/cm breakdown scale for SiO$_2$. With the stored electrons considered above, the tunnel-oxide field exceeds the blocking field by $en/(3.9\,\epsilon_0)=2.3$~MV/cm, and with Pt it starts at $8.6+2.3=10.9$~MV/cm, above that scale. Platinum serves here as a clear high-work-function case. Two further assumptions can change the current ratio by orders of magnitude. First, the effective work function depends on the interface and on processing: if that of Pt is 0.5~eV lower, the ratio becomes $4.6\times10^{-6}$, some 350 times weaker suppression. Second, defects in the oxide can carry current that (\ref{eq:J}) omits. An assumed leakage of $10^{-9}$~A/cm$^2$ would limit the ratio to $10^{-9}/(2.6\times10^{-5})\approx4\times10^{-5}$. The Pt current above is thus a tunnelling contribution, not a forecast of measured leakage.

\section{What to do about it}

\begin{enumerate}
\item Recompute the field from (\ref{eq:drop}) and (\ref{eq:field}) whenever the gate is changed at fixed voltage, and use the same effective work function in $\Phi$ and in the drop.
\item Do not convert every flat-band shift into a barrier change. Fixed charge inside the dielectric moves the flat band without changing $W-\chi$.
\item Check that $\Phi/(eF)<t_b$ before using the Fowler--Nordheim formula. Otherwise integrate over the actual barrier.
\item Decide what the higher work function is to buy. At fixed gate voltage it gives less back-injection and a stronger tunnel-oxide field, at the cost of breakdown margin. If the oxide field is the limit, reduce $|V_G|$ by $\Delta W/e$. Here that means $13-1.55=11.45$~V, which restores the drop of 11.85~V and the polysilicon field. The tunnelling ratio is then the barrier-only value, $2.3\times10^{-11}$, and the hole injection gains nothing.
\end{enumerate}

The last choice shows where the field penalty comes from: it belongs to the comparison at fixed gate voltage. At fixed field only the barrier changes. The main values are in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
Layers (nm, rel. permittivity), gate to channel: [(7.0, 3.9), (6.0, 7.5), (4.0, 3.9)]
Gate voltage: -13.0 V; channel bending: 0.20 eV
Work functions poly, Pt, Si: 4.05, 5.6, 5.0 eV
Oxide affinity: 0.95 eV; tunnelling mass: 0.42 m0
Equivalent stack thickness: 14.120 nm
Stack drop poly, Pt: 11.85, 13.40 V
Barrier poly, Pt: 3.10, 4.65 eV
Blocking field poly, Pt: 8.392, 9.490 MV/cm
Field increase: 13.1 %
Tunnel exit depth poly, Pt: 3.69, 4.90 nm
FN constant B: 44.27 MV/cm per eV^1.5
Exponent S poly, Pt: 28.79, 46.77
S with Pt barrier, poly field: 52.89
Barrier part of S change: 24.10
Field part of S change: -6.12
Log barrier term 1.5 ln(Phi2/Phi1): 0.608
Log field term ln(F2/F1): 0.123
Local barrier term at poly: 0.484 1/eV
Local field term at poly: 0.084 1/eV
Break-even stack drop at poly: 2.07 V
FN current poly, Pt: 2.61e-05, 3.45e-13 A/cm2
Current ratio Pt/poly: 1.32e-08
Current factor, barrier only: 2.27e-11
Current factor, field second: 580.6
Current factor, field only, poly barrier: 35.7
Prefactor ratio Pt/poly: 0.852
Pulse length: 10 ms
Injected at fixed field poly, Pt: 1.63e+12, 2.15e+04 electrons/cm2
Barrier lift at nitride per eV of W: 0.504 eV/eV
Barrier lift at poly exit depth: 0.738 eV/eV
Exact Airy ln transmission ratio: -18.04
Tunnel-oxide field poly, Pt: 8.392, 9.490 MV/cm
Hole barrier: 4.7 eV; hole action poly, Pt: 45.54, 43.52
At -2 V, W +0.1 eV: FN formula S 401.4 -> 376.7
At -2 V, W +0.1 eV: true action 78.99 -> 80.01
Neglected effects:
Image-force exponent poly, Pt: 26.24, 44.51
Exponent suppression with image force: 7.937 decades
Thermal factor at 300 K poly, Pt: 1.26, 1.31
Thermal factor at 358 K poly, Pt: 1.39, 1.48
Poly surface Fermi energy above band edge: 0.212 eV
Poly current factor from accumulation: 11.7
Poly supply fraction, finite band depth: 0.808
Boltzmann channel bending poly, Pt: 0.238, 0.244 eV
Stored electrons: 5.0e+12 1/cm2
Blocking field with them poly, Pt: 7.48, 8.58 MV/cm
Current ratio Pt/poly with them: 3.14e-09
Current ratio if Pt work function is 0.5 eV lower: 4.57e-06
Current ratio for mass 0.50 m0: 2.57e-09
Field / rough 10 MV/cm breakdown scale poly, Pt: 0.84, 0.95
\end{verbatim}
